# Silicon Interstitials Ejected by Strain-Free Oxide Precipitation: verification in Python

```python
# RESULT UNDER TEST: strain-free SiO2 precipitation in silicon ejects
#   gamma = (V_OX / V_SI - 1) / 2 = 0.6375 self-interstitials per oxygen atom,
# V_OX = volume per SiO2 unit, V_SI = volume per silicon lattice site.
# Also tested: reduction of gamma by interstitial supersaturation S, with
#   pressure p = kT ln(S) / V_SI and misfit modulus 1/M = 1/K_OX + 3/(4 MU_SI).
# Working units: angstrom, eV, GPa; wafer quantities in cm and s.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

V_OX, V_SI = 45.5, 20.0
GPA_A3 = 1e9 * 1e-30 / const.e          # eV in one GPa * cubic angstrom
J_M2 = 1e-20 / const.e                  # eV per square angstrom in one J/m^2
gamma0 = (V_OX / V_SI - 1) / 2
assert round(gamma0, 2) == 0.64

# ---- Explicit atom counting in a diamond lattice ----
a = (8 * V_SI) ** (1 / 3)
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([fcc, fcc + 0.25])
n = np.arange(-21, 22)
cells = np.stack(np.meshgrid(n, n, n, indexing="ij"), axis=-1).reshape(-1, 3)
atoms = (a * (cells[:, None, :] + basis[None, :, :])).reshape(-1, 3)
x, y, z = (np.ascontiguousarray(atoms[:, i]) for i in range(3))
rng = np.random.default_rng(7)
units_counted = 20000
r_count = (3 * units_counted * V_OX / (4 * np.pi)) ** (1 / 3)


def counted_gamma(aspect, samples=40):
    """Remove atoms inside a spheroid, keep one Si per SiO2, eject the rest."""
    wide = r_count / aspect ** (1 / 3)
    thin = wide * aspect
    values = []
    for _ in range(samples):
        cx, cy, cz = rng.random(3) * a
        inside = ((x-cx)**2 + (y-cy)**2) / wide**2 + (z-cz)**2 / thin**2 < 1
        removed = np.count_nonzero(inside)
        values.append((removed - units_counted) / (2 * units_counted))
    return np.mean(values)


gamma_sphere = counted_gamma(1.0)
gamma_plate = counted_gamma(0.2)
# Tolerance covers the surface fluctuation of a finite lattice count.
assert abs(gamma_sphere - gamma0) < 0.003
assert abs(gamma_plate - gamma0) < 0.003

# Atoms stored per area by one inserted (111) double layer
fault_density = 8 / (np.sqrt(3) * a**2)
s = (x + y + z) / a
in_plane2 = x**2 + y**2 + z**2 - (a * s)**2 / 3
disc = 100.0
layer_count = np.count_nonzero((s > -0.3) & (s < 0.7) & (in_plane2 < disc**2))
fault_density_count = layer_count / (np.pi * disc**2)
assert abs(fault_density_count / fault_density - 1) < 0.015

# ---- Elastic misfit: formula against radial finite elements ----
K_OX, MU_OX, K_SI, MU_SI = 37.0, 31.0, 98.0, 66.0   # GPa, rough


def misfit_modulus(mu):
    return 1 / (1 / K_OX + 3 / (4 * mu))


def finite_element_modulus():
    """Energy of a unit-radius core with unit excess volume strain."""
    nodes = np.r_[np.linspace(0, 1, 6), np.geomspace(1, 30, 401)[1:]]
    size = len(nodes)
    stiff, load, constant = np.zeros((size, size)), np.zeros(size), 0.0
    for i in range(size - 1):
        left, right = nodes[i], nodes[i + 1]
        h = right - left
        core = right <= 1 + 1e-12
        bulk, shear = (K_OX, MU_OX) if core else (K_SI, MU_SI)
        excess = 1.0 if core else 0.0
        for q in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
            r = (left + right) / 2 + q * h / 2
            weight = 4 * np.pi * r**2 * h / 2
            radial = np.array([-1 / h, 1 / h])
            hoop = np.array([(right - r) / h, (r - left) / h]) / r
            trace, dev = radial + 2 * hoop, radial - hoop
            stiff[i:i+2, i:i+2] += weight * (bulk * np.outer(trace, trace)
                                            + 4/3 * shear * np.outer(dev, dev))
            load[i:i+2] += weight * bulk * excess * trace
            constant += weight * bulk * excess**2 / 2
    u = np.linalg.solve(stiff[1:, 1:], load[1:])    # centre stays fixed
    energy = constant - load[1:] @ u / 2
    return 2 * energy / (4 * np.pi / 3)


M = misfit_modulus(MU_SI)
M_fe = finite_element_modulus()
assert abs(M_fe / M - 1) < 1e-3

# ---- Example: rough parameters of an internal-gettering anneal ----
T = 1050 + const.zero_Celsius
kT = const.k * T / const.e
O_start, O_end, O_eq = 7e17, 3e17, 1.5e17          # cm^-3
precipitates = 2e10                                # cm^-3
hours, thickness = 16.0, 0.07                      # h, cm
D_self = 4e-16                                     # cm^2/s, rough
sigma, fault_energy = 0.5, 0.06                    # J/m^2, rough
vacancies, I_eq = 1e14, 1e13                       # cm^-3, rough; initial vacancies only
O_lost = O_start - O_end
ejected = gamma0 * O_lost
units = O_lost / 2 / precipitates
radius = (3 * units * V_OX / (4 * np.pi)) ** (1 / 3)
loop_radius = np.sqrt(ejected / precipitates / fault_density / np.pi)


def gamma_at_pressure(p, modulus=M):
    return gamma0 - V_OX * p / (2 * V_SI * modulus)


def pressure_from_S(S):
    return kT * np.log(S) / (V_SI * GPA_A3)


def minimized_gamma(S=1.0, surface=0.0):
    """Directly minimize energy per SiO2 unit, using finite-element modulus."""
    def energy(g):
        hole = (1 + 2 * g) * V_SI
        elastic = M_fe * (V_OX - hole)**2 / (2 * V_OX) * GPA_A3
        area = (36 * np.pi)**(1/3) * (units * hole)**(2/3) / units
        return elastic + 2 * g * kT * np.log(S) + surface * J_M2 * area
    return minimize_scalar(energy, bounds=(0, 1), method="bounded",
                           options={"xatol": 1e-10}).x


gamma_S10 = gamma_at_pressure(pressure_from_S(10))
assert abs(minimized_gamma(S=10) - gamma_S10) < 5e-4
p_interface = 2 * sigma / (radius * 1e-10) / 1e9
shift_interface = gamma_at_pressure(p_interface) - gamma0
shift_numeric = minimized_gamma(surface=sigma) - gamma0
assert abs(shift_numeric / shift_interface - 1) < 0.02

# ---- Wafer faces as the only sinks ----
site_density = 1e24 / V_SI
half = thickness / 2
oxygen_rate = O_lost / (hours * 3600)
S_slope = oxygen_rate * half**2 / (2 * D_self * site_density)


def surface_only(modulus):
    return brentq(lambda g: g - gamma_at_pressure(
        pressure_from_S(1 + S_slope * g), modulus), 0, gamma0)


gamma_faces = surface_only(M)
S_faces = 1 + S_slope * gamma_faces
p_faces = pressure_from_S(S_faces)
assert abs(minimized_gamma(S=S_faces) - gamma_faces) < 5e-4
# Numerical diffusion profile with S = 1 on both faces
points = 201
dx = thickness / (points - 1)
lap = (np.diag(-2 * np.ones(points - 2)) + np.diag(np.ones(points - 3), 1)
       + np.diag(np.ones(points - 3), -1)) / dx**2
source = -gamma_faces * oxygen_rate / (D_self * site_density)
rhs = np.full(points - 2, source)
rhs[[0, -1]] -= 1 / dx**2
S_numeric = np.linalg.solve(lap, rhs).max()
assert abs(S_numeric / S_faces - 1) < 1e-6
gamma_soft = surface_only(misfit_modulus(51.0))
gamma_stiff = surface_only(misfit_modulus(80.0))

# ---- Energy budget per oxygen atom ----


def elastic_per_oxygen(g):
    return M * (V_OX - (1 + 2*g) * V_SI)**2 / (4 * V_OX) * GPA_A3


drive_start = kT * np.log(O_start / O_eq)
drive_end = kT * np.log(O_end / O_eq)
cost_none = elastic_per_oxygen(0)
cost_faces = elastic_per_oxygen(gamma_faces) + gamma_faces*kT*np.log(S_faces)
fault_per_atom = fault_energy * J_M2 / fault_density
p_fault = fault_per_atom / (V_SI * GPA_A3)
gamma_fault = gamma_at_pressure(p_fault)
cost_fault = elastic_per_oxygen(gamma_fault) + gamma_fault * fault_per_atom
assert cost_none > drive_start
assert cost_faces > drive_start
assert cost_fault < drive_end

# ---- Other neglected effects and volume inputs ----
heating = T - 293.15
hot_ratio = V_OX * (1 + .5e-6*heating)**3 / (V_SI * (1 + 4e-6*heating)**3)
gamma_hot = (hot_ratio - 1) / 2
a_real = const.value("lattice parameter of silicon") * 1e10
V_si_real = a_real**3 / 8
V_ox_density = 60.084 / 2.20 / const.N_A * 1e24
gamma_density = (V_ox_density / V_si_real - 1) / 2
assert abs(V_si_real / V_SI - 1) < 0.01
assert abs(V_ox_density / V_OX - 1) < 0.01

print(f"Volumes: SiO2 unit {V_OX:.1f}, Si site {V_SI:.1f} A^3")
print(f"Lattice sites replaced per SiO2: {V_OX/V_SI:.4f}")
print(f"Ejected Si per SiO2: {2*gamma0:.4f}")
print(f"Ejected Si per oxygen, gamma: {gamma0:.4f}")
print(f"Atom count gamma: sphere {gamma_sphere:.4f}, plate {gamma_plate:.4f}")
print(f"Si site volume from lattice parameter: {V_si_real:.3f} A^3")
print(f"SiO2 volume from rough density 2.20 g/cm3: {V_ox_density:.2f} A^3")
print(f"Gamma from those two volumes: {gamma_density:.4f}")
print(f"Temperature: {T:.2f} K; kT: {kT:.4f} eV")
print(f"Oxygen start, end: {O_start:.2e}, {O_end:.2e} cm^-3")
print(f"Rough oxygen solubility: {O_eq:.2e} cm^-3")
print(f"Oxygen precipitated: {O_lost:.2e} cm^-3")
print(f"Ejected interstitials: {ejected:.3e} cm^-3")
print(f"Precipitate density: {precipitates:.1e} cm^-3")
print(f"SiO2 units per precipitate: {units:.2e}")
print(f"Precipitate radius: {radius/10:.1f} nm")
print(f"Elastic K_ox, mu_Si: {K_OX:.0f}, {MU_SI:.0f} GPa (rough)")
print(f"Misfit modulus: formula {M:.3f}, finite element {M_fe:.3f} GPa")
print(f"Supersaturation 10: pressure {pressure_from_S(10):.2f} GPa")
print(f"Supersaturation 10: gamma {gamma_S10:.4f}")
print(f"Anneal {hours:.0f} h; wafer thickness {thickness*1e4:.0f} um")
print(f"Rough self-diffusion coefficient: {D_self:.1e} cm^2/s")
print(f"Faces only: mid-plane S {S_faces:.1f}, numeric {S_numeric:.1f}")
print(f"Faces only: pressure {p_faces:.2f} GPa, gamma {gamma_faces:.4f}")
print(f"Faces only, shear 51 and 80 GPa: {gamma_soft:.4f}, {gamma_stiff:.4f}")
print(f"Driving energy start, end: {drive_start:.3f}, {drive_end:.3f} eV/O")
print(f"Cost without ejection (linear estimate): {cost_none:.3f} eV/O")
print(f"Cost with faces only: {cost_faces:.3f} eV/O")
print(f"Fault storage density: {fault_density*1e16:.3e} cm^-2")
print(f"Fault storage density by count: {fault_density_count*1e16:.3e} cm^-2")
print(f"Loop radius, one per precipitate: {loop_radius/1e4:.3f} um")
print(f"Rough fault energy: {fault_energy:.2f} J/m^2")
print(f"Fault energy per stored atom: {fault_per_atom:.4f} eV")
print(f"Fault sink, no vacancy emission: gamma {gamma_fault:.4f}, cost {cost_fault:.4f} eV/O")
print(f"Interface energy {sigma:.1f} J/m^2: pressure {p_interface*1e3:.1f} MPa")
print(f"Interface shift of gamma: {shift_interface:.5f}")
print(f"Thermal expansion: gamma at anneal {gamma_hot:.4f}")
print(f"Rough initial vacancies, all absorbed: {vacancies:.1e} cm^-3")
print(f"Shift of gamma by initial vacancies alone: {-vacancies/O_lost:.5f}")
print(f"Rough equilibrium interstitials: {I_eq:.1e} cm^-3")
print(f"Dissolved/ejected at faces-only S: "
      f"{S_faces*I_eq/(gamma_faces*O_lost):.5f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Volumes: SiO2 unit 45.5, Si site 20.0 A^3
Lattice sites replaced per SiO2: 2.2750
Ejected Si per SiO2: 1.2750
Ejected Si per oxygen, gamma: 0.6375
Atom count gamma: sphere 0.6376, plate 0.6374
Si site volume from lattice parameter: 20.024 A^3
SiO2 volume from rough density 2.20 g/cm3: 45.35 A^3
Gamma from those two volumes: 0.6324
Temperature: 1323.15 K; kT: 0.1140 eV
Oxygen start, end: 7.00e+17, 3.00e+17 cm^-3
Rough oxygen solubility: 1.50e+17 cm^-3
Oxygen precipitated: 4.00e+17 cm^-3
Ejected interstitials: 2.550e+17 cm^-3
Precipitate density: 2.0e+10 cm^-3
SiO2 units per precipitate: 1.00e+07
Precipitate radius: 47.7 nm
Elastic K_ox, mu_Si: 37, 66 GPa (rough)
Misfit modulus: formula 26.048, finite element 26.048 GPa
Supersaturation 10: pressure 2.10 GPa
Supersaturation 10: gamma 0.5457
Anneal 16 h; wafer thickness 700 um
Rough self-diffusion coefficient: 4.0e-16 cm^2/s
Faces only: mid-plane S 97.7, numeric 97.7
Faces only: pressure 4.19 GPa, gamma 0.4547
Faces only, shear 51 and 80 GPa: 0.4402, 0.4635
Driving energy start, end: 0.176, 0.079 eV/O
Cost without ejection (linear estimate): 0.581 eV/O
Cost with faces only: 0.285 eV/O
Fault storage density: 1.567e+15 cm^-2
Fault storage density by count: 1.564e+15 cm^-2
Loop radius, one per precipitate: 0.509 um
Rough fault energy: 0.06 J/m^2
Fault energy per stored atom: 0.0239 eV
Fault sink, no vacancy emission: gamma 0.6291, cost 0.0151 eV/O
Interface energy 0.5 J/m^2: pressure 21.0 MPa
Interface shift of gamma: -0.00092
Thermal expansion: gamma at anneal 0.6253
Rough initial vacancies, all absorbed: 1.0e+14 cm^-3
Shift of gamma by initial vacancies alone: -0.00025
Rough equilibrium interstitials: 1.0e+13 cm^-3
Dissolved/ejected at faces-only S: 0.00537
ALL CHECKS PASSED
```
